# Static Transverse Conductivity of an Electron Gas with Two Collision Rates: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Static transverse conductivity of a degenerate 3D electron gas.

Result under test:
    sigma_T(q) = (n e^2/m) / D(q),   D = g/G(s) - g_mc,   s = q v/g,
    G(s) = 3[(1+s^2) arctan(s) - s]/(2 s^3),   g = g_mr + g_mc.
g_mr : rate of momentum-relaxing collisions (conserve particle number)
g_mc : rate of momentum-conserving collisions
v    : Fermi speed; q : wavevector along z; the field points along x.
D is called the drag rate below: force on the gas per unit momentum.
Tests use units with v = p_F = m = 1; the example uses SI inside.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solve_banded


def shape(s):
    """G(s), by its power series where the closed form loses digits."""
    s = np.asarray(s)
    small = np.abs(s) < 0.1
    s_small = np.where(small, s, 0.0)
    s_large = np.where(small, 1.0, s)
    series = sum((-1)**k * 3 * s_small**(2*k) / ((2*k + 1)*(2*k + 3))
                 for k in range(12))
    closed = 1.5*((1 + s_large**2)*np.arctan(s_large) - s_large)/s_large**3
    return np.where(small, series, closed)


def drag(qv, g_mr, g_mc, omega=0.0):
    """Derived formula for D; omega is the angular frequency of the field."""
    total = g_mr + g_mc
    if omega:
        total = total - 1j*omega
    return total/shape(qv/total) - g_mc


def sphere_solution(q, g_mr, g_mc, n_mu=60, n_phi=6):
    """Solve the full kinetic equation on a grid of directions, unit force."""
    mu, w_mu = np.polynomial.legendre.leggauss(n_mu)
    phi = 2*np.pi*(np.arange(n_phi) + 0.5)/n_phi
    mu_grid, phi_grid = np.meshgrid(mu, phi, indexing="ij")
    weight = np.repeat(w_mu/2, n_phi)/n_phi
    sin_theta = np.sqrt(1 - mu_grid**2)
    direction = np.array([(sin_theta*np.cos(phi_grid)).ravel(),
                          (sin_theta*np.sin(phi_grid)).ravel(),
                          mu_grid.ravel()])
    total = g_mr + g_mc
    matrix = np.diag(total + 1j*q*direction[2])
    matrix -= total*np.outer(np.ones(weight.size), weight)
    for component in direction:
        matrix -= 3*g_mc*np.outer(component, weight*component)
    chi = np.linalg.solve(matrix, direction[0].astype(complex))
    density = np.sum(weight*chi)
    drift = 3*direction @ (weight*chi)
    stress_xz = 3*np.sum(weight*direction[0]*direction[2]*chi)
    return density, drift, stress_xz


def harmonic_drag(qv, rates):
    """D from the chain of m=1 spherical harmonics; rates[0] is l=1."""
    size = len(rates)
    l = np.arange(2, size + 1)
    coupling = 1j*qv*np.sqrt((l**2 - 1)/(4*l**2 - 1))
    bands = np.zeros((3, size), dtype=complex)
    bands[0, 1:] = coupling
    bands[1] = rates
    bands[2, :-1] = coupling
    force = np.zeros(size, dtype=complex)
    force[0] = 1
    return 1/solve_banded((1, 1), bands, force)[0]


def two_rates(g_mr, g_mc, size=800):
    rates = np.full(size, g_mr + g_mc, dtype=complex)
    rates[0] = g_mr
    return rates


def thermal_shape(s_fermi, t):
    """G averaged over energy at temperature t = kT/E_F, fixed density."""
    x = np.linspace(-30, 30, 6001)
    energy = 1 - np.pi**2*t**2/12 + t*x
    weight = energy**1.5/np.cosh(x/2)**2
    return np.sum(weight*shape(s_fermi*np.sqrt(energy)))/np.sum(weight)


# Full kinetic equation against the formula, with symmetry and viscosity
worst_sphere = 0.0
for q, g_mr, g_mc in [(0.0, 0.7, 2.0), (0.3, 1.0, 0.0), (1.0, 0.2, 0.9),
                      (2.5, 0.05, 1.0), (4.0, 1.0, 0.3)]:
    density, drift, stress = sphere_solution(q, g_mr, g_mc)
    formula = drag(q, g_mr, g_mc)
    worst_sphere = max(worst_sphere, abs(1/drift[0]/formula - 1))
    assert max(abs(density), abs(drift[1]), abs(drift[2])) < 1e-9
    if q > 0:
        total = g_mr + g_mc
        viscosity = 1j*stress/(q*drift[0])
        expected = total*(1/shape(q/total) - 1)/q**2
        assert abs(viscosity/expected - 1) < 1e-6
assert worst_sphere < 1e-7

# Small q: Drude, kinematic viscosity 1/(5 g), and the next coefficient
density, drift, stress = sphere_solution(0.01, 0.3, 0.7)
assert abs(1j*stress/(0.01*drift[0])*5 - 1) < 1e-4
q = 0.05
remainder = harmonic_drag(q, two_rates(0.3, 0.7)) - 0.3 - q**2/5
assert abs(remainder/q**4/(-8/175) - 1) < 0.01

# General isotropic collisions: only the l=2 rate sets the viscosity
rates = np.random.default_rng(3).uniform(0.5, 3.0, 200).astype(complex)
viscosity = (harmonic_drag(0.01, rates) - rates[0])/0.01**2
assert abs(viscosity*5*rates[1] - 1) < 1e-3

# Finite frequency: every rate of the chain gains -i omega
chain = harmonic_drag(1.7, two_rates(0.4, 0.8) - 0.6j)
assert abs(chain/drag(1.7, 0.4, 0.8, omega=0.6) - 1) < 1e-9

# Large q: leading term and the constant after it (error of order 1/q)
chain = harmonic_drag(400.0, two_rates(0.5, 1.5, size=8000))
large_q = 4*400/(3*np.pi) + 16*2.0/(3*np.pi**2) - 1.5
assert abs(chain - large_q) < 0.03

# Bounds, and the effect of momentum-conserving collisions
for q in (0.1, 0.5, 2.0, 8.0):
    previous = np.inf
    for g_mc in (0.0, 0.1, 0.5, 2.0, 10.0, 50.0):
        value = harmonic_drag(q, two_rates(0.4, g_mc)).real
        assert 0.4 < value < 0.4 + q**2/(5*(0.4 + g_mc))
        assert value < previous
        previous = value
    step = 1e-4
    slope = (harmonic_drag(q, two_rates(0.4, 0.6 + step))
             - harmonic_drag(q, two_rates(0.4, 0.6 - step))).real/(2*step)
    t = np.arctan(q)
    S, C = np.sin(t), np.cos(t)
    expected = 4*S**3*(S - t*C)/(3*(t - S*C)**2) - 1
    assert abs(slope - expected) < 1e-6 and slope < 0
assert abs(harmonic_drag(2.0, two_rates(0.4, 1e5)) - 0.4) < 1e-4

# Algebra behind the proof that this slope is negative for every q
t, x = sp.symbols("t x", positive=True)
S, C = sp.sin(t), sp.cos(t)
gap = 3*(t - S*C)**2 - 4*S**3*(S - t*C)
difference = sp.diff(gap, t) - 4*S**2*(4*t + 2*t*sp.cos(2*t)
                                       - 3*sp.sin(2*t))
assert sp.simplify(sp.expand(difference.rewrite(sp.exp))) == 0
difference = (sp.diff(x - 3*sp.sin(x)/(2 + sp.cos(x)), x)
              - (1 - sp.cos(x))**2/(2 + sp.cos(x))**2)
numerator = sp.fraction(sp.together(difference))[0]
assert sp.simplify(sp.expand(numerator.rewrite(sp.exp))) == 0

# Drude weight n/m from the Fermi function (hbar = m = 1)
k = np.linspace(0, 3, 20001)
occupation = 1/(1 + np.exp((k**2/2 - 0.5)/0.05))
minus_slope = occupation*(1 - occupation)/0.05
assert abs(np.sum(k**4*minus_slope/3)/np.sum(k**2*occupation) - 1) < 1e-6

# Thermal average against the low-temperature expansion
growth = (1 - thermal_shape(0.02, 0.02))/(1 - shape(0.02)) - 1
assert abs(growth/(5*np.pi**2/12*0.02**2) - 1) < 0.03

# Worked example: free electrons in the regime of copper at 300 K
e, m, hbar = const.e, const.m_e, const.hbar
n = 85e27
tau_mr = 25e-15
temperature = 300.0
k_fermi = (3*np.pi**2*n)**(1/3)
v_fermi = hbar*k_fermi/m
e_fermi = m*v_fermi**2/2
kT = const.k*temperature
g_mr = 1/tau_mr
g_ee = kT**2/(hbar*e_fermi)
g_strong = 10*g_mr
to_uohm_cm = m/(n*e**2)*1e8
rho0 = g_mr*to_uohm_cm
path_mr = v_fermi/g_mr

print("Inputs (rough copper values)")
print(f"density n = {n*1e-27:.0f} nm^-3, T = {temperature:.0f} K")
print(f"momentum-relaxation time = {tau_mr*1e15:.0f} fs")
print("Derived")
print(f"k_F = {k_fermi*1e-9:.2f} nm^-1, v_F = {v_fermi*1e-6:.3f} nm/fs*1e0"
      .replace("*1e0", ""))
print(f"E_F = {e_fermi/e:.2f} eV, kT = {kT/e:.4f} eV")
print(f"Drude resistivity = {rho0:.3f} uOhm cm")
print(f"Drude conductivity = {100/rho0:.1f} MS/m")
print(f"path v_F/g_mr = {path_mr*1e9:.1f} nm")
print(f"estimated e-e time 1/g_mc = {1e12/g_ee:.1f} ps")
print(f"estimated g_mc/g_mr = {g_ee/g_mr:.2e}")
for name, g_mc in (("copper", g_ee), ("hypothetical", g_strong)):
    total = g_mr + g_mc
    nu = v_fermi**2/(5*total)
    print(f"{name}: g_mc/g_mr = {g_mc/g_mr:.4f}, "
          f"v_F/g = {v_fermi/total*1e9:.2f} nm")
    print(f"  nu = {nu*1e4:.1f} cm^2/s, "
          f"sqrt(nu/g_mr) = {np.sqrt(nu/g_mr)*1e9:.2f} nm")
    print("  wavelength nm | s | G | 1/sigma, viscous form (uOhm cm)")
    for wavelength in (1000e-9, 300e-9, 100e-9, 40e-9):
        q = 2*np.pi/wavelength
        s = q*v_fermi/total
        exact = drag(q*v_fermi, g_mr, g_mc)*to_uohm_cm
        viscous = (g_mr + nu*q**2)*to_uohm_cm
        print(f"  {wavelength*1e9:5.0f} | {s:.4f} | {shape(s):.4f} | "
              f"{exact:.3f}, {viscous:.3f}")
q = 2*np.pi/40e-9
limit = 4*np.pi*hbar*q/(e**2*k_fermi**2)*1e8
print(f"collisionless 1/sigma at 40 nm = {limit:.3f} uOhm cm")

# Sizes of what the model leaves out, for copper at a 100 nm wavelength
q = 2*np.pi/100e-9
qv = q*v_fermi
base = drag(qv, g_mr, g_ee)
total = g_mr + g_ee
thermal = total/thermal_shape(qv/total, kT/e_fermi) - g_ee
omega = 2*np.pi*10e9
skin_depth = np.sqrt(2*rho0*1e-8/(const.mu_0*omega))
print("Neglected effects, copper, 100 nm: change of 1/sigma")
print(f"thermal smearing: {100*(thermal/base - 1):.4f} %")
print(f"quantum scale (q/2k_F)^2 (no bound on the change) = {(q/(2*k_fermi))**2:.1e}")
change = abs(drag(qv, g_mr, g_ee, omega)/base - 1)
print(f"10 GHz drive, modulus of the complex change: {100*change:.3f} %")
for factor in (0.8, 1.2):
    change = drag(factor*qv, g_mr, g_ee)/base - 1
    print(f"speed along q times {factor}: {100*change:+.1f} %")
change = drag(qv, g_mr, g_ee + 0.3*g_mr)/base - 1
print(f"l>=2 rates raised by 0.3 g_mr: {100*change:+.1f} %")
for factor in (0, 10):
    change = drag(qv, g_mr, factor*g_ee)/base - 1
    print(f"e-e rate times {factor}: {100*change:+.2f} %")
print(f"path/size, 1000 nm grain: {path_mr/1000e-9:.3f}")
print(f"path/size, 40 nm line: {path_mr/40e-9:.2f}")
print(f"skin depth at 10 GHz = {skin_depth*1e9:.0f} nm")
change = drag(v_fermi/skin_depth, g_mr, g_ee)/g_mr - 1
print(f"nonlocal rise at q = 1/skin depth: {100*change:.3f} %")
print(f"largest error, formula vs kinetic equation: {worst_sphere:.0e}")
print("all tests passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 95, in <module>
    assert max(abs(density), abs(drift[1]), abs(drift[2])) < 1e-9
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The first test case has q = 0, where the static kinetic equation does not fix the uniform density: collisions conserve particles and there is no streaming, so the matrix is singular and the solver returned an arbitrary density. The conductivity formula is not at fault. The corrected solver imposes neutrality at q = 0 by adding a term proportional to the mean density, which vanishes in the neutral solution, so at q = 0 the zero density is now imposed, while for q > 0 it is still a real test. No tolerance is changed and no case is removed; the only other edits are a tidier print of v_F and a plain scalar returned by `shape`.

The change:

```diff
@@ -25,5 +25,5 @@
                  for k in range(12))
     closed = 1.5*((1 + s_large**2)*np.arctan(s_large) - s_large)/s_large**3
-    return np.where(small, series, closed)
+    return np.where(small, series, closed)[()]
 
 
@@ -51,4 +51,8 @@
     for component in direction:
         matrix -= 3*g_mc*np.outer(component, weight*component)
+    if q == 0:
+        # Collisions leave a uniform density free; neutrality sets it to
+        # zero. The added term vanishes in the neutral solution.
+        matrix += total*np.outer(np.ones(weight.size), weight)
     chi = np.linalg.solve(matrix, direction[0].astype(complex))
     density = np.sum(weight*chi)
@@ -181,6 +185,5 @@
 print(f"momentum-relaxation time = {tau_mr*1e15:.0f} fs")
 print("Derived")
-print(f"k_F = {k_fermi*1e-9:.2f} nm^-1, v_F = {v_fermi*1e-6:.3f} nm/fs*1e0"
-      .replace("*1e0", ""))
+print(f"k_F = {k_fermi*1e-9:.2f} nm^-1, v_F = {v_fermi*1e-6:.3f} nm/fs")
 print(f"E_F = {e_fermi/e:.2f} eV, kT = {kT/e:.4f} eV")
 print(f"Drude resistivity = {rho0:.3f} uOhm cm")
```

After the repair:

```
Inputs (rough copper values)
density n = 85 nm^-3, T = 300 K
momentum-relaxation time = 25 fs
Derived
k_F = 13.60 nm^-1, v_F = 1.575 nm/fs
E_F = 7.05 eV, kT = 0.0259 eV
Drude resistivity = 1.670 uOhm cm
Drude conductivity = 59.9 MS/m
path v_F/g_mr = 39.4 nm
estimated e-e time 1/g_mc = 6.9 ps
estimated g_mc/g_mr = 3.60e-03
copper: g_mc/g_mr = 0.0036, v_F/g = 39.23 nm
  nu = 123.5 cm^2/s, sqrt(nu/g_mr) = 17.57 nm
  wavelength nm | s | G | 1/sigma, viscous form (uOhm cm)
   1000 | 0.2465 | 0.9882 | 1.690, 1.690
    300 | 0.8216 | 0.8937 | 1.869, 1.896
    100 | 2.4647 | 0.5932 | 2.819, 3.706
     40 | 6.1617 | 0.3128 | 5.353, 14.396
hypothetical: g_mc/g_mr = 10.0000, v_F/g = 3.58 nm
  nu = 11.3 cm^2/s, sqrt(nu/g_mr) = 5.31 nm
  wavelength nm | s | G | 1/sigma, viscous form (uOhm cm)
   1000 | 0.0225 | 0.9999 | 1.672, 1.672
    300 | 0.0750 | 0.9989 | 1.691, 1.691
    100 | 0.2249 | 0.9901 | 1.854, 1.856
     40 | 0.5622 | 0.9441 | 2.758, 2.831
collisionless 1/sigma at 40 nm = 4.383 uOhm cm
Neglected effects, copper, 100 nm: change of 1/sigma
thermal smearing: 0.0010 %
quantum scale (q/2k_F)^2 (no bound on the change) = 5.3e-06
10 GHz drive, modulus of the complex change: 0.068 %
speed along q times 0.8: -11.2 %
speed along q times 1.2: +11.5 %
l>=2 rates raised by 0.3 g_mr: -4.4 %
e-e rate times 0: +0.06 %
e-e rate times 10: -0.52 %
path/size, 1000 nm grain: 0.039
path/size, 40 nm line: 0.98
skin depth at 10 GHz = 650 nm
nonlocal rise at q = 1/skin depth: 0.073 %
largest error, formula vs kinetic equation: 2e-14
all tests passed
```
